# Pekar polaron energy from the radial self-consistent equation, compared with a Gaussian

## Question

I want the ground-state energy of a Fröhlich polaron at strong coupling. With a Gaussian electron state I get $-\alpha^2\hbar\omega/(3\pi)\approx-0.106\,\alpha^2\hbar\omega$. To improve on it I solved the radial self-consistent equation

$$-\tfrac12u''-\Phi u=\varepsilon u,\qquad \Phi(r)=\frac1r\int_0^r u^2\,ds+\int_r^\infty\frac{u^2}{s}\,ds,$$

and found $\varepsilon=-0.1628$. The energy unit is $2\alpha^2\hbar\omega$, so this would be $-0.326\,\alpha^2\hbar\omega$, three times deeper than the Gaussian result. A Gaussian can't be that bad for a smooth, nodeless state. What is wrong, and how do I get a number I can trust? I would also like to use it for an electron in CsPbI$_3$, where I estimate $\alpha\approx2$. Is that allowed?

## Answer

Your eigenvalue is right, but it is not the polaron energy. It is the electron's level in the polarization well, and it leaves out the energy spent on deforming the lattice. To see the size of that cost, start from the Hamiltonian.

### From the Hamiltonian to your equation

Take one parabolic band, one dispersionless optical mode, linear coupling, a continuous lattice and zero temperature. With $\hbar=m=\omega=1$ ($m$ is the band mass),

$$H=\frac{p^2}{2}+\sum_k a_k^\dagger a_k+\sum_k\left(V_ka_ke^{ik\cdot x}+\text{h.c.}\right),\qquad |V_k|^2=\frac{4\pi\alpha}{\sqrt2\,\mathcal V k^2},$$

where $\mathcal V$ is the volume. Try a product of an electron state $\psi$ and a lattice state. Averaging over the electron replaces $e^{ik\cdot x}$ by $\rho_k=\int|\psi|^2e^{ik\cdot x}d^3x$, and each mode becomes a displaced oscillator:

$$a_k^\dagger a_k+V_k\rho_ka_k+\text{h.c.}=(a_k^\dagger+V_k\rho_k)(a_k+V_k^*\rho_k^*)-|V_k|^2|\rho_k|^2 .$$

The first term on the right is never negative and vanishes in a coherent state, so the best lattice energy is $-\sum_k|V_k|^2|\rho_k|^2$. Replace the sum by $\mathcal V\int d^3k/(2\pi)^3$ and use $\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}e^{ik\cdot(x-y)}=\frac1{|x-y|}$. With $\rho=|\psi|^2$,

$$E[\psi]=\frac12\int|\nabla\psi|^2-\frac{\alpha}{\sqrt2}\iint\frac{\rho(x)\rho(y)}{|x-y|}.$$

Now measure length in units of $1/(\sqrt2\alpha)$. The kinetic term gains a factor $2\alpha^2$. The Coulomb prefactor becomes $(\alpha/\sqrt2)(\sqrt2\alpha)=\alpha^2=2\alpha^2\cdot\tfrac12$. Hence

$$E=2\alpha^2F,\qquad F=T-W,\qquad T=\frac12\int|\nabla\psi|^2,\quad W=\frac12\iint\frac{\rho\rho}{|x-y|},$$

with $\psi$ normalized in the new length. The minimum of $F$ is a pure number.

Because a product state is a trial state for $H$, $2\alpha^2F$ is an upper bound at any $\alpha$. It also gives the leading term for large $\alpha$, by a scaling argument. In the new length $V_k$ is proportional to $\alpha$. Write the lattice coordinates as $\alpha Q'$ and their momenta as $P'/\alpha$. The electron's kinetic energy, the elastic energy and the coupling then all scale as $\alpha^2$, while the lattice kinetic energy $P'^2/(2\alpha^2)$ is smaller by $\alpha^{-4}$. Dropping it leaves an electron in a static lattice, which is the problem above. This is not a rigorous lower bound, since there are infinitely many modes.

### Why the eigenvalue is three times too deep

Vary $F$ at fixed norm. $W$ is quadratic in $\rho$, so $\delta W=\int\Phi\,\delta\rho$ with $\Phi(x)=\int\rho(y)/|x-y|\,d^3y$, and

$$-\tfrac12\nabla^2\psi-\Phi\psi=\varepsilon\psi .$$

For a spherical state put $\psi=u/(\sqrt{4\pi}\,r)$ with $\int u^2dr=1$. The charge inside $r$ acts as if at the centre, and each outer shell contributes a constant, which gives your equation. I use without proof that the minimum is spherical.

Multiply by $\psi^*$ and integrate. Since $\int\Phi\rho=2W$,

$$\varepsilon=T-2W,\qquad\text{whereas}\qquad F=T-W=\varepsilon+W .$$

The missing $+W$ is the lattice energy. In the best coherent state $\sum_k|a_k|^2=\sum_k|V_k|^2|\rho_k|^2$, which is $W$ in the scaled unit, while the electron–lattice interaction is $-2W$.

The ratio of $F$ to $\varepsilon$ follows from stretching the solution, $\psi_\lambda(x)=\lambda^{3/2}\psi(\lambda x)$. This changes $F$ to $\lambda^2T-\lambda W$, which must be stationary at $\lambda=1$:

$$2T-W=0\;\Rightarrow\;W=2T,\quad F=-T,\quad \varepsilon=T-4T=-3T=3F .$$

So divide your result by three: $-0.3255/3=-0.1085$.

### Solving the equation so that the number can be trusted

On a grid $r_j=jh$, with $u=0$ at $r=0$ and at a large radius $R$, use

$$-\frac{u_{j+1}-2u_j+u_{j-1}}{2h^2}-\Phi_ju_j=\varepsilon u_j,\qquad \Phi_j=h\sum_i\frac{u_i^2}{\max(r_i,r_j)} .$$

Compute $\Phi$ from the current $u$, take the lowest eigenvector, normalize it, and repeat. No damping is needed. To see why, consider

$$J[\psi,\Phi]=T-\int\Phi\rho+\frac1{8\pi}\int|\nabla\Phi|^2 .$$

At fixed $\rho$ the minimum over $\Phi$ obeys $-\nabla^2\Phi=4\pi\rho$. The last term then equals $\frac12\int\Phi\rho=W$, so $J=T-2W+W=F$. At fixed $\Phi$ the minimum over $\psi$ is the lowest eigenstate. Each cycle therefore gives

$$F[\psi_{n+1}]\le J[\psi_{n+1},\Phi_n]\le J[\psi_n,\Phi_n]=F[\psi_n].$$

Starting from a Gaussian that is much too wide, $F$ runs through $-0.0381$, $-0.0459$, $-0.0505$ after 0, 1 and 2 cycles, and is $-0.0540$ after 5.

The remaining error is that of the grid. With $R=40$,

- $h=0.100$: $F=-0.05427302$
- $h=0.050$: $F=-0.05426055$
- $h=0.025$: $F=-0.05425744$

Successive shifts have the ratio 4.00, as an error proportional to $h^2$ requires. That error cancels in the combination

$$F=\frac{4(-0.05425744)-(-0.05426055)}{3}=-0.0542564 .$$

Reducing $R$ to 30 changes $F$ by about $3\times10^{-11}$. The extrapolated parts are $T=0.054256$ and $W=0.108513$, with $\varepsilon=-0.162769$, so the relations $W=2T$ and $\varepsilon=3F$ hold within rounding.

Descent by itself does not prove that the right solution was reached, so a second method is worthwhile. Let $Q=\Phi+\varepsilon$. Then

$$\psi''+\frac2r\psi'=-2Q\psi,\qquad Q''+\frac2rQ'=-4\pi\psi^2 ,$$

and $\varepsilon$ has disappeared. Set $\psi(0)=1$ and integrate outward. If $Q(0)$ is too large, $\psi$ crosses zero; if it is too small, $\psi$ turns upward. Bisection between the two gives the nodeless solution at $Q(0)=2.302538$, with norm $N=\int\rho\,d^3x=3.882765$.

This solution is not normalized, but $\lambda^2\psi(\lambda r)$ and $\lambda^2Q(\lambda r)$ solve the same equations, with norm $\lambda^4\lambda^{-3}N=\lambda N$. Choose $\lambda=1/N$. Outside the charge $Q=\varepsilon'+N/r$, which gives $\varepsilon'$, and the normalized level is $\varepsilon=\varepsilon'/N^2$. One third of it is $-0.0542564$, in agreement with the grid. Thus

$$E_{\text{Pekar}}=2F\alpha^2\hbar\omega=-0.1085\,\alpha^2\hbar\omega .$$

### The Gaussian in the same units

Take $\rho=e^{-r^2/a^2}/(\pi^{3/2}a^3)$. Then $\nabla\psi=-(x/a^2)\psi$ and $\langle r^2\rangle=\frac32a^2$, so

$$T=\frac{\langle r^2\rangle}{2a^4}=\frac{3}{4a^2}.$$

For $W$, let $s=x-y$, with $x$ and $y$ drawn independently from $\rho$. Each component of $s$ is Gaussian with variance $\frac{a^2}2+\frac{a^2}2=a^2$. Hence

$$\left\langle\frac1s\right\rangle=\frac{4\pi}{(2\pi a^2)^{3/2}}\int_0^\infty s\,e^{-s^2/2a^2}ds=\frac{4\pi a^2}{(2\pi)^{3/2}a^3}=\sqrt{\frac2\pi}\,\frac1a,\qquad W=\frac1{\sqrt{2\pi}\,a}.$$

Setting $dF/da=-\frac{3}{2a^3}+\frac{1}{\sqrt{2\pi}a^2}=0$ gives $a=3\sqrt{\pi/2}=3.760$. Then $T=\frac34\cdot\frac{2}{9\pi}=\frac1{6\pi}$. Since $a$ is itself a stretching parameter, $W=2T$ holds here too, and $F=-1/(6\pi)$:

$$E_{\text{Gauss}}=-\frac{\alpha^2\hbar\omega}{3\pi}=-0.1061\,\alpha^2\hbar\omega .$$

The Gaussian lies above the Pekar minimum, as a trial state must, and misses 2.2% of the Pekar binding. Its overlap with the numerical state is 0.997 and its rms radius is 4.60 against 4.64. The energy is stationary at the minimum, so its error is of second order in the error of the state.

The density itself is less well described. At the centre the Gaussian has 77% of the correct density, and at $r=15$ about 1%. The tail has the wrong form: far out $\Phi\to1/r$, and inserting $u=r^pe^{-\kappa r}$ gives

$$u''\approx\left(\kappa^2-\frac{2\kappa p}{r}\right)u,\qquad \kappa=\sqrt{-2\varepsilon}=0.571,\qquad p=\frac1\kappa=1.75 .$$

The decay is exponential, not Gaussian. Use the numerical state for anything that depends on the tail, such as the electronic factor in the overlap between two distant polarons. The full overlap also contains that of their lattice states, which can be far smaller than one at strong coupling.

### When may the formula be used?

A second upper bound for the same $H$ settles the case $\alpha\approx2$. Measure the lattice from the electron's position, which replaces $a_k$ by $a_ke^{-ik\cdot x}$ and $p$ by $P-\sum_kk\,a_k^\dagger a_k$, where $P$ is the conserved total momentum. At $P=0$,

$$H=\frac12\Big(\sum_kk\,a_k^\dagger a_k\Big)^2+\sum_ka_k^\dagger a_k+\sum_k(V_ka_k+\text{h.c.}).$$

Take a coherent state with amplitudes $f_k$ and $|f_k|=|f_{-k}|$. The phonon numbers are independent Poisson variables, so the squared sum averages to $(\sum k|f_k|^2)^2+\sum k^2|f_k|^2$, and the first part vanishes by symmetry. What remains is

$$\sum_k\left[\left(1+\tfrac{k^2}2\right)|f_k|^2+V_kf_k+V_k^*f_k^*\right],$$

with its minimum at $f_k=-V_k^*/(1+k^2/2)$. Therefore

$$E\le-\sum_k\frac{|V_k|^2}{1+k^2/2}=-\frac{\sqrt2\,\alpha}{\pi}\int_0^\infty\frac{dk}{1+k^2/2}=-\frac{\sqrt2\,\alpha}{\pi}\cdot\frac{\pi}{\sqrt2}=-\alpha ,$$

that is, $E\le-\alpha\hbar\omega$. The Pekar state is the better of these two when $0.1085\,\alpha^2>\alpha$, or $\alpha>9.2$. Below that, a lattice that follows the electron gives a lower energy than a static well.

This crossing compares two upper bounds. It does not mark where the Pekar energy becomes accurate. Feynman's variational path-integral method, also an upper bound, gives about $-11.9\,\hbar\omega$ at $\alpha=9.2$, where the Pekar energy is $-9.2\,\hbar\omega$. The Pekar formula therefore still misses more than a fifth of the binding there, and at least 4% at $\alpha=20$.

The static well also needs an electron that is fast compared with the lattice. In the frozen potential the gap from the 1s to the 2p level is $0.135\,\alpha^2\hbar\omega$. It equals $\hbar\omega$ at $\alpha=2.7$ and should be well above it; at $\alpha=9.2$ it is about $11\,\hbar\omega$.

### An electron in CsPbI$_3$

Take rough typical values: band mass $0.2\,m_e$, $\varepsilon_\infty=5$, $\varepsilon_0=20$, $\hbar\omega=15$ meV. Then $1/\varepsilon^*=1/5-1/20=0.15$, and with the Rydberg energy 13.606 eV

$$\alpha=\frac1{\varepsilon^*}\sqrt{\frac{m}{m_e}\frac{13606\text{ meV}}{\hbar\omega}}=0.15\sqrt{\frac{0.2\times13606}{15}}=2.02 .$$

The Pekar energy is $-0.1085\times2.02^2\times15$ meV $=-6.6$ meV, and the Gaussian gives $-6.5$ meV. The second bound is $-2.02\times15$ meV $=-30.3$ meV. So the Pekar formula misses at least 23.7 meV of the model's binding, over a hundred times the difference between the two trial states. The gap, 8.3 meV, is below $\hbar\omega$. Do not use the strong-coupling result here. The inputs are rough: for masses of 0.1 to 0.2 $m_e$, $\varepsilon_\infty$ of 5 to 6.5, $\varepsilon_0$ of 15 to 30 and $\hbar\omega$ of 10 to 20 meV, $\alpha$ lies between 0.7 and 2.8, always far below 9.2.

The phonon energy cancels in $\alpha^2\hbar\omega$, so the $-6.6$ meV does not depend on it; whether the number means anything does.

Other assumptions fare differently. The rms radius in the Pekar state is 8.2 nm, or 13 lattice spacings of roughly 0.63 nm, so for a state of that size a continuous lattice is reasonable. The second trial state, the better one here, has a shorter length scale, $\sqrt{\hbar/2m\omega}=3.6$ nm or about 6 spacings. Cutting its $k$ integral at a sphere with the volume of the Brillouin zone moves its energy from $-30.3$ to $-29.4$ meV. The kinetic energy is 0.4% of a band gap of roughly 1.7 eV in the Pekar state, and 0.9% in the second trial state, where it equals $\alpha\hbar\omega/2$. These averages understate the correction to the parabolic band, because the $k$ integral has a slow tail: 18% of the second bound comes from recoil energies $\hbar^2k^2/2m$ above a tenth of the gap. In the energy to first order in $\alpha$, which for a parabolic band is the same integral, a two-band (Kane) dispersion deepens the binding by about 7%, or by about 1% once the overlap of the Bloch functions is included. The correction is thus of the order of a few percent at zero temperature. At 300 K, however, $kT=25.9$ meV exceeds $\hbar\omega$, so a zero-temperature energy is not the free energy of binding. The real crystal also has several polar modes and a soft, anharmonic lattice, whose effect I have not estimated.

A heavier carrier does not rescue the formula. Hold the dielectric constants and $\hbar\omega$ fixed and vary the mass. Since $\alpha\propto\sqrt m$, reaching $\alpha=9.2$ takes a mass larger by $(9.22/2.02)^2\approx21$, about $4\,m_e$. The radius scales as $1/m$ and falls to $8.2/21\approx0.4$ nm, less than one lattice spacing. So, for these inputs, by the coupling at which the Pekar bound becomes the better of the two, the continuum model is no longer justified, and a model that includes the atomic lattice is needed to find the energy and the size of the state. The radius at that coupling scales as $1/\hbar\omega$: with the same dielectric constants it is 1.2 spacings for an 8 meV mode and 2.3 for a 4 meV mode, so the check has to be repeated for other inputs.

The full numerical output is printed below.

## Values computed for the example and the checks

```
UNIVERSAL NUMBERS (scaled units unless stated)
step 0.100: F = -0.05427302
step 0.050: F = -0.05426055
step 0.025: F = -0.05425744
ratio of successive shifts = 4.004
box radius = 40; shift of F for box 30 = 2.7e-11
iterations on finest grid = 33
F after 0 iterations = -0.038149
F after 1 iterations = -0.045902
F after 2 iterations = -0.050470
F after 5 iterations = -0.054034
F extrapolated = -0.0542564
F from shooting = -0.0542564
shooting: Q(0) = 2.302538, norm N = 3.882765
T = 0.054256, W = 0.108513
1s level = -0.162769, level/F = 3.00000
Pekar E/(alpha^2 hbar omega) = -0.108513
Gaussian E/(alpha^2 hbar omega) = -0.106103
-1/(3 pi) = -0.106103
Gaussian binding too small by 2.22 %
Gaussian width a = 3.7599
rms radius: Pekar 4.6352, Gaussian 4.6050
overlap of the two states = 0.99673
density ratio Gaussian/Pekar at centre = 0.768
density ratio Gaussian/Pekar at r=15 = 1.01e-02
2p level = -0.09520, in Gaussian basis -0.09520
1s-2p gap/(alpha^2 hbar omega) = 0.1351
alpha where gap = hbar omega: 2.72
alpha where Pekar = moving-frame bound: 9.22
CsPbI3 ELECTRON (rough inputs)
mass = 0.2 m_e, eps_inf = 5.0, eps_0 = 20.0
hbar omega = 15.0 meV, T = 300 K
lattice spacing = 0.63 nm, band gap = 1.7 eV
eps* = 6.667, alpha = 2.020
length unit = 1.764 nm
Pekar energy = -6.64 meV = -0.443 hw
Gaussian energy = -6.50 meV
moving-frame bound = -30.30 meV
energy missed by Pekar, at least 23.66 meV
1s-2p gap = 8.27 meV
thermal energy kT = 25.85 meV
rms radius = 8.18 nm
rms radius/lattice spacing = 13.0
kinetic energy/band gap = 0.0039
```
